Cancellation of solvent reorganisation in the activation free energy

To be shown

When a solute passes from its reactant state to its transition state, the mean solvent–solvent energy changes by an amount ΔU_vv. This amount enters the activation energy ΔU‡ and the entropy term TΔS‡ equally, so it cancels in the activation free energy ΔA‡ = ΔU‡ − TΔS‡.

Premises and conventions

P1. The system is classical and canonical, at fixed volume V, temperature T and number of molecules, with β = 1/(k_B T). It contains one solute u with coordinates q and a solvent v with coordinates X. For water exchange the solute is the ion, held at the origin, together with its first-shell waters, including the one that leaves. All other water molecules are solvent.

P2. The potential energy is

U = U_uu(q) + U_uv(q, X) + U_vv(X).

The three terms are the internal energy of the solute, the solute–solvent energy and the solvent–solvent energy. None of them depends on temperature.

P3. The solute coordinates are q = (s, y), where s is the reaction coordinate. The kinetic energy is a sum of squares with constant masses, and the mass belonging to s is μ. The reactant state R is the region s < s‡, and the transition state ‡ is the surface s = s‡. Transition-state theory is adopted: R is in equilibrium, and every forward crossing of the surface counts as a reaction.

P4. The solute–solvent energy is switched on by a differentiable function U_uv(λ), which vanishes at λ = 0 and has its full value at λ = 1. We write U′ = ∂U_uv/∂λ. The terms U_uu and U_vv and the ranges of integration do not depend on λ. All integrals converge and may be differentiated under the integral sign.

The symbol Δ denotes the value in ‡ minus the value in R.

Step 1. The rate constant in thermodynamic form

Define the configuration integrals

Z_R(λ) = ∫ ds dy dX exp(−βU), taken over s < s‡,
Z_‡(λ) = ∫ dy dX exp(−βU), taken at s = s‡.

By P3 the rate constant is the probability density at the surface, Z_‡(1)/Z_R(1), multiplied by the mean forward velocity. With p_s the momentum of s, that velocity is the integral of (p_s/μ) exp(−βp_s²/2μ) over positive p_s, divided by the integral of exp(−βp_s²/2μ) over all p_s. The first integral is 1/β and the second is √(2πμ/β), so

k = (2πβμ)^(−1/2) Z_‡(1)/Z_R(1).

Introduce the thermal wavelength Λ = h√(β/2πμ). Since (2πβμ)^(−1/2) = Λ/(βh),

k = (k_B T/h) exp(−βΔA‡), with ΔA‡ = −k_B T ln[Λ Z_‡(1)/Z_R(1)].  (1)

For any free energy A, the entropy is S = −∂A/∂T at fixed V and the energy is A + TS. Because T ∂/∂T = −β ∂/∂β, these definitions become

TS = β ∂A/∂β,  A + TS = ∂(βA)/∂β.  (2)

Applied to ΔA‡, they define TΔS‡ and ΔU‡.

Step 2. Two rules for differentiating averages

Steps 2 to 6 hold for R and for ‡ separately, so the state label is dropped. The average of a quantity B at coupling λ is

⟨B⟩_λ = (1/Z) ∫ B exp(−βU),

and the covariance is cov_λ(B, D) = ⟨BD⟩_λ − ⟨B⟩_λ⟨D⟩_λ. Differentiating Z gives

∂ln Z/∂β = −⟨U⟩_λ,  ∂ln Z/∂λ = −β⟨U′⟩_λ.  (3)

The second relation uses P4: U depends on λ through U_uv alone.

Let B be independent of β. Differentiating the integral in ⟨B⟩_λ with respect to β gives −⟨BU⟩_λ, and differentiating the factor 1/Z gives +⟨B⟩_λ⟨U⟩_λ. Hence

∂⟨B⟩_λ/∂β = −cov_λ(B, U).  (4)

The same operation with respect to λ, allowing for a dependence of B on λ, gives

∂⟨B⟩_λ/∂λ = ⟨∂B/∂λ⟩_λ − β cov_λ(B, U′).  (5)

Step 3. The solvation free energy

Define A_solv = −k_B T ln[Z(1)/Z(0)]. Integrating the second relation in (3) from λ = 0 to 1 gives

A_solv = ∫₀¹ ⟨U′⟩_λ dλ.  (6)

The quantity averaged is a solute–solvent term. The energy U_vv appears in the statistical weight, but not in U′.

At λ = 0 each Z is the product of a solute integral and the integral of the pure solvent. By P2 the solvent factor is the same for R and ‡, so it drops out of their ratio. Equation (1) therefore splits into

ΔA‡ = ΔA‡₀ + ΔA_solv,  (7)

where ΔA‡₀ = −k_B T ln[Λ Z_‡(0)/Z_R(0)] belongs to the isolated solute. Its energy and entropy parts, obtained from (2), are written ΔU‡₀ and TΔS‡₀.

Step 4. The solvation energy

By (2) and the first relation in (3),

U_solv = ∂(βA_solv)/∂β = ⟨U⟩₁ − ⟨U⟩₀.

Insert the three terms of P2 and use U_uv = 0 at λ = 0:

U_solv = ⟨U_uv⟩₁ + δU_uu + δU_vv,  (8)

where

δU_uu = ⟨U_uu⟩₁ − ⟨U_uu⟩₀,  δU_vv = ⟨U_vv⟩₁ − ⟨U_vv⟩₀.

The term δU_vv is the solvent reorganisation energy: the change in the interaction of the solvent with itself when the solute is coupled to it. The term δU_uu is the corresponding change within the solute.

Step 5. The solvation entropy

Apply (2) to (6), and use (4) with B = U′:

TS_solv = β ∫₀¹ (∂⟨U′⟩_λ/∂β) dλ = −β ∫₀¹ cov_λ(U′, U) dλ.

A covariance is linear in each argument, so the three terms of U give three contributions:

TS_solv = TS_uv + TS_uu + TS_vv,  (9)

TS_uv = −β ∫₀¹ cov_λ(U′, U_uv) dλ,
TS_uu = −β ∫₀¹ cov_λ(U′, U_uu) dλ,
TS_vv = −β ∫₀¹ cov_λ(U′, U_vv) dλ.

Now put B = U_vv in (5). Since U_vv does not depend on λ, the first term on the right vanishes:

∂⟨U_vv⟩_λ/∂λ = −β cov_λ(U_vv, U′).

The right side is the integrand of TS_vv. That integrand is thus a total derivative, and

TS_vv = ⟨U_vv⟩₁ − ⟨U_vv⟩₀ = δU_vv.  (10)

This is the key step. The same argument with B = U_uu gives TS_uu = δU_uu, so

TS_solv = TS_uv + δU_uu + δU_vv.  (11)

Step 6. What remains in the free energy

Subtracting (11) from (8) removes both reorganisation terms:

A_solv = ⟨U_uv⟩₁ − TS_uv.  (12)

As a check, put B = U_uv in (5) and integrate over λ. The left side gives ⟨U_uv⟩₁. The right side gives A_solv + TS_uv, by (6) and (9), which reproduces (12).

The remaining entropy term does not depend on how the coupling is switched on. Multiplying the weight at λ = 1 by exp(βU_uv) turns it into the weight at λ = 0. Therefore ⟨exp(βU_uv)⟩₁ = Z(0)/Z(1) = exp(βA_solv), and (12) becomes

TS_uv = −k_B T ln⟨exp[β(U_uv − ⟨U_uv⟩₁)]⟩₁.  (13)

Both terms of (12) are thus fixed by the probability distribution of U_uv in the fully coupled state. By Jensen's inequality the average in (13) is at least 1, so S_uv ≤ 0 in each state.

Step 7. The activation quantities

The average ⟨U_vv⟩₀ is that of the pure solvent and is the same for R and ‡. The difference of the two reorganisation energies is therefore

ΔU_vv = δU_vv(‡) − δU_vv(R) = ⟨U_vv⟩₁(‡) − ⟨U_vv⟩₁(R).

Take the differences of (8), (11) and (12) between ‡ and R, and add the isolated-solute terms according to (7):

ΔU‡ = ΔU‡₀ + Δ⟨U_uv⟩₁ + Δ(δU_uu) + ΔU_vv,  (14)

TΔS‡ = TΔS‡₀ + TΔS_uv + Δ(δU_uu) + ΔU_vv,  (15)

ΔA‡ = ΔA‡₀ + Δ⟨U_uv⟩₁ − TΔS_uv.  (16)

The term ΔU_vv stands in (14) and (15) with the same sign and the same coefficient, and it is absent from (16). No expansion in the strength of the coupling was made. Under P1 to P4 the cancellation is therefore exact, as was to be shown.

Step 8. Consequences

(a) The Arrhenius energy retains the reorganisation term. From (1) and (2), at fixed V,

E_a = −∂ln k/∂β = ΔU‡ + k_B T.

Writing k = 𝒜 exp(−βE_a) gives the prefactor 𝒜 = (k_B T/h) exp(1 + ΔS‡/k_B). By (14) and (15), reorganisation contributes a factor exp(βΔU_vv) to 𝒜 and the reciprocal factor to exp(−βE_a).

(b) The rate still depends on the solvent–solvent forces, because they shape the averages in (16). Replace U_vv by ηU_vv. In each state ∂(−k_B T ln Z)/∂η = ⟨U_vv⟩₁ at η = 1 and full coupling, so

∂ΔA‡/∂η = ΔU_vv at η = 1.

The term that cancels in (16) thus measures how the barrier responds to a strengthening of those forces.

(c) At constant pressure p, each Z gains an integration over V with weight exp(−βpV). Suppose that U_uu, U_uv and the range of q do not depend on V. Then V acts as one more solvent coordinate, and U_vv + pV takes the place of U_vv in every step. With averages taken in this ensemble, ΔU_vv + pΔV‡ enters ΔH‡ and TΔS‡ equally and cancels in ΔG‡. Here ΔV‡ is the difference of the mean volumes of ‡ and R.

Numerical illustration: a model of water exchange on Mg²⁺

Consider the departure of one specified first-shell water at T = 300 K. All other parameters are assumed, and the results are those of the model. Energies are quoted per mole.

The solute has the single coordinate s, the outward displacement of the leaving water, with an assumed mass μ = 15 amu. There is a hard wall at s = 0, followed by a flat well of assumed width ℓ = 0.3 Å in which U_uu = 0. For s ≥ ℓ there is a plateau of assumed height E₀ = 45 kJ/mol, and the dividing surface lies on its edge, s‡ = ℓ. Since U_uu is constant within each state, δU_uu = 0. Also Z_‡(0)/Z_R(0) = exp(−βE₀)/ℓ, and Λ is proportional to √β, so (2) gives

ΔA‡₀ = E₀ − k_B T ln(Λ/ℓ),
ΔU‡₀ = E₀ − k_B T/2,
TΔS‡₀ = k_B T [ln(Λ/ℓ) − 1/2],

with Λ = 0.260 Å.

The solvent consists of an assumed number n = 6 of independent pairs of second-shell waters. Each molecule has two orientations, σ = +1 with its oxygen towards the ion and σ = −1 with its oxygen away from it. Sums replace the integrals over X, which leaves the steps above unchanged. For one pair let M = σ₁ + σ₂ and C = σ₁σ₂, and take

U_vv = JC,  U_uv(λ) = −λbM.

The assumed J = 10 kJ/mol favours opposite orientations and represents a hydrogen bond within the pair. The coupling b turns both molecules towards the ion. It is assumed to be 7 kJ/mol in the well and 9 kJ/mol on the plateau.

Summing over the four orientations of a pair gives

z(λ) = 2 exp(βJ) + 2 exp(−βJ) cosh(2βλb),
⟨M⟩_λ = 4 exp(−βJ) sinh(2βλb)/z,
⟨M²⟩_λ = 8 exp(−βJ) cosh(2βλb)/z,
⟨C⟩_λ = [2 exp(−βJ) cosh(2βλb) − 2 exp(βJ)]/z.

The free energy and the two energies follow from the end points:

A_solv = −n k_B T ln[z(1)/z(0)],
⟨U_uv⟩₁ = −nb⟨M⟩₁,
δU_vv = nJ(⟨C⟩₁ − ⟨C⟩₀).

The entropy terms are evaluated separately from (9). Covariances of independent pairs add, U′ = −bM for each pair, and MC = M because M vanishes when C = −1. Hence

TS_uv = −βnb² ∫₀¹ λ(⟨M²⟩_λ − ⟨M⟩_λ²) dλ,
TS_vv = βnbJ ∫₀¹ ⟨M⟩_λ(1 − ⟨C⟩_λ) dλ.

The values, in kJ/mol, are:

A_solv: -0.66 in R, -3.02 in ‡, difference -2.37
⟨U_uv⟩₁: -3.63 in R, -19.78 in ‡, difference -16.16
TS_uv: -2.97 in R, -16.76 in ‡, difference -13.79
δU_vv: 5.14 in R, 21.94 in ‡, difference 16.80
TS_vv: 5.14 in R, 21.94 in ‡, difference 16.80

The last two rows agree, as (10) requires. Equations (14) to (16), with each entry rounded separately, give

ΔU‡ = 43.75 + (-16.16) + 16.80 = 44.40 kJ/mol,
TΔS‡ = (-1.60) + (-13.79) + 16.80 = 1.41 kJ/mol,
ΔA‡ = 45.35 + (-16.16) − (-13.79) = 42.99 kJ/mol.

The rate constant from (1) is k = 2.05 × 10⁵ s⁻¹, and the Arrhenius energy is E_a = 46.9 kJ/mol.

In this model, reorganisation decides the sign of the activation entropy: ΔS‡ is 4.7 J/(mol K) with it and -51.3 J/(mol K) without it. Keeping ΔU_vv in ΔU‡ while omitting it from TΔS‡ would make k too small by the factor exp(βΔU_vv) = 840. Keeping it in both, or omitting it from both, gives the same ΔA‡ = 42.99 kJ/mol and the same rate constant.